# Zero-Failure Demonstration of Oxide Lifetime: Many Devices or Long Tests

## Problem

A product must survive a required life, for example ten years at its operating voltage. Measure every time in units of this required life. The time to first breakdown of a device then follows the Weibull distribution

\[
F(t)=1-\exp\left[-\left(\frac{t}{\eta}\right)^{\beta}\right],
\]

where \(F(t)\) is the fraction failed by time \(t\), \(\eta\) is the scale and \(\beta\) the slope. The devices are independent and come from one population. The slope is known from earlier work; the scale is not.

The claim to be demonstrated is \(F(1)<p\), with \(p=100\) ppm. For this purpose \(n\) devices are stressed for the equivalent of \(L\) required lives, and the claim is accepted if none of them fails. Stress is assumed to shorten all times by one known factor without changing \(\beta\). The test devices have the same oxide area as the product.

The confidence is to be \(C=0.90\), which means that any population with \(F(1)\ge p\) passes with probability at most \(1-C\).

1. Derive the smallest sufficient \(n\). Evaluate it for \(L=1\), and for \(L=100\) with \(\beta=1.5\).
2. Find the bound on \(F(1)\) that the longer test demonstrates, and the failure fraction a product must have to pass that test with probability 0.9.
3. How does the total device time depend on \(L\), and how strongly does \(n\) depend on \(\beta\)?
4. A 3 nm SiO2 gate oxide is used at 1.8 V and 398 K for ten years. Its life varies as \(V^{-N}\) with \(N=40\). Find the voltage at which 1000 h represent 100 lives, and compare the device-hours of the two tests at that voltage.
5. Examine how the longer test responds to a wrong slope, a wrong voltage exponent, a cold oven, a population of early-failing defects, and a voltage drop caused by tunnelling current.

## Solution

### 1. The number of devices

Let \(S(t)=1-F(t)\) be the surviving fraction. At one life and at \(L\) lives,

\[
S(1)=\exp(-\eta^{-\beta}),\qquad
S(L)=\exp(-L^{\beta}\eta^{-\beta}).
\]

The second exponent is \(L^\beta\) times the first, so the unknown scale drops out:

\[
S(L)=[S(1)]^{L^\beta}.
\]

Write \(q=F(1)\) for the true failure fraction at one life. Because the devices are independent, the probability that all \(n\) survive is the product of \(n\) equal factors,

\[
P_0(q)=[S(L)]^n=(1-q)^{nL^\beta}.
\]

Its derivative, \(-nL^\beta(1-q)^{nL^\beta-1}\), is negative for \(0<q<1\). Among all unacceptable populations, \(q\ge p\), the one with the best chance of passing is therefore the one at \(q=p\). If the condition holds there, it holds for all the others:

\[
(1-p)^{nL^\beta}\le 1-C .
\]

Take logarithms, which preserves the inequality:

\[
nL^\beta\ln(1-p)\le\ln(1-C).
\]

Since \(\ln(1-p)\) is negative, dividing by it reverses the sign of the inequality. The number of devices is an integer, so the smallest sufficient value is

\[
n=\left\lceil\frac{\ln(1-C)}{L^\beta\ln(1-p)}\right\rceil ,
\]

where the brackets mean rounding up. For small \(p\), \(-\ln(1-p)\simeq p\), and the unrounded number is close to \(2.303/(pL^\beta)\) at 90 percent confidence.

The two logarithms are \(-\ln(1-C)=2.302585\) and \(-\ln(1-p)=1.00005\times10^{-4}\). For one life, \(L^\beta=1\) whatever the slope, and

\[
\frac{2.302585}{1.00005\times10^{-4}}=23024.7
\quad\Rightarrow\quad n=23025 .
\]

For 100 lives and \(\beta=1.5\), \(L^\beta=100^{1.5}=1000\), so that

\[
\frac{23024.7}{1000}=23.02
\quad\Rightarrow\quad n=24 .
\]

Twenty-three devices are just too few: a population at the limit would pass with probability 10.02 percent. With 24 devices this probability is 9.07 percent, and the achieved confidence is 90.93 percent.

The reduction has a simple origin. In a population with \(F(1)=100\) ppm, the chance that a given device fails within 100 lives is

\[
1-(1-p)^{1000}\simeq1-e^{-0.1}\simeq9.5\%.
\]

The long test turns a rare event into one that affects nearly one device in ten, and two dozen devices are enough to look for it. The Weibull scale of this limiting population is \(\eta=[-\ln(1-p)]^{-1/\beta}=464\) lives, so even the long test ends well before the typical device fails.

Simulated Weibull lifetimes agree with these probabilities. For the limiting population, 2000 simulated short tests gave a pass rate of 10.10 percent, against the calculated 10.00 percent. For 24 devices and 100 lives, 100000 simulated tests gave 9.15 percent against 9.07 percent. The corresponding standard errors are about 0.7 and 0.09 percentage points.

### 2. What a passed test says

Let \(q_L\) be the upper confidence bound on the fraction failed at the end of the test. With no failures among \(n\) devices it satisfies \((1-q_L)^n=1-C\), hence

\[
q_L=1-(0.1)^{1/24}=9.148\%.
\]

This step uses binomial statistics alone. The Weibull law carries the bound back to one life through \(1-q_L=(1-p_{\rm up})^{L^\beta}\):

\[
p_{\rm up}=1-(1-q_L)^{1/L^\beta}
=1-(1-C)^{1/(nL^\beta)}=95.9\ \text{ppm}.
\]

The bound lies below 100 ppm because \(n\) was rounded up. Had the same 24 devices been tested for one life, the bound on \(F(1)\) would have been 9.148 percent. The factor of about a thousand between these bounds comes from the assumed distribution, not from additional devices.

Confidence is not the probability that the product is good. It limits the chance that a bad population is accepted. The chance that a good population passes is a separate matter. Requiring \(P_0(q)=0.9\) gives

\[
(1-q)^{24000}=0.9
\quad\Rightarrow\quad
q=1-0.9^{1/24000}=4.39\ \text{ppm}.
\]

A product must thus be more than twenty times better than the limit if it is to pass nine times in ten. The short test is similar in this respect, since \(P_0\) depends on \(n\) and \(L\) through \(nL^\beta\), which is 23025 there instead of 24000. For a Weibull population with the assumed slope, the long test saves devices but does not make passing appreciably easier or harder. Section 5 shows that this changes when the slope is lower or early defects are present.

### 3. Device time and the role of the slope

Before rounding, \(n\) is proportional to \(L^{-\beta}\) at fixed \(p\) and \(C\). The total device time is therefore

\[
nL\propto L^{1-\beta}.
\]

For \(\beta>1\) the failure rate rises with age, and device time is best spent on a few old devices. For \(\beta=1\) the failure rate is constant: one device for 100 lives is worth 100 devices for one life. The required number at \(L=100\) is then 231, and the device time is the same as in the short test apart from rounding. For \(\beta<1\) the failure rate falls with age. At \(\beta=0.8\) the long test still needs fewer devices, 579 instead of 23025, but their total time is 57900 lives, about 2.5 times that of the short test.

The price of the long test is its dependence on the slope. From

\[
\ln n=\ln\left[\frac{\ln(1-C)}{\ln(1-p)}\right]-\beta\ln L
\]

it follows, with rounding ignored, that

\[
\frac{\partial\ln n}{\partial\beta}=-\ln L=-4.605
\qquad(L=100).
\]

Lowering the slope by 0.3 multiplies the requirement by \(e^{0.3\times4.605}\simeq4.0\). Indeed, 92 devices are needed at \(\beta=1.2\), compared with 24 at 1.5 and 6 at 1.8. At \(L=1\) the derivative vanishes, and the large sample needs no knowledge of the slope, provided that its test truly represents one life.

A test without failures cannot supply this knowledge. The slope has to come from devices that did break down, and they must have failed by the same mechanism.

### 4. The oxide test

If life varies as \(V^{-N}\), raising the voltage from \(V_{\rm use}\) to \(V_{\rm s}\) shortens it by the factor \((V_{\rm s}/V_{\rm use})^N\). A test of duration \(t_{\rm test}\) then represents

\[
L=\left(\frac{V_{\rm s}}{V_{\rm use}}\right)^N
\frac{t_{\rm test}}{t_{\rm life}}
\]

required lives. Ten years are 87660 h, so the acceleration factor must be

\[
\frac{100\times87660\ \text{h}}{1000\ \text{h}}=8766 .
\]

Solving for the voltage gives

\[
V_{\rm s}=1.8\ \text{V}\times8766^{1/40}
=1.8\ \text{V}\times1.255=2.259\ \text{V}.
\]

The nominal field, voltage divided by thickness, rises from 6.0 to 7.5 MV/cm.

At the same voltage and temperature, one equivalent life lasts \(87660/8766=10\) h. The two tests therefore require

\[
23025\times10\ \text{h}=230250\ \text{device-hours},
\qquad
24\times1000\ \text{h}=24000\ \text{device-hours}.
\]

Their ratio is 9.6. The scaling law gives \(100^{0.5}=10\), and rounding 23.02 up to 24 accounts for the difference. The saving in device-hours is thus much smaller than the saving in devices, and the longer test takes about six weeks instead of ten hours.

### 5. How far the conclusion can be trusted

Suppose that the true slope is \(\beta'\) and the true equivalent length \(L'\). The confidence actually achieved is

\[
C'=1-(1-p)^{nL'^{\beta'}} .
\]

**Wrong slope.** For \(\beta'=1.2\), \(100^{1.2}=251\), and 24 devices give \(C'=45.3\) percent. A population at the 100 ppm limit would pass more often than not. A true slope above 1.5 would err in the safe direction, because \(L>1\).

**Wrong voltage exponent.** Keep the stress at 2.259 V, but let the true exponent be 36. The equivalent length falls to

\[
L'=\frac{100}{(2.259/1.8)^4}=40.3,
\]

and the confidence to 45.9 percent. An error of one tenth in the exponent does about as much harm here as an error of 0.3 in the slope. Unlike the slope error, it is not peculiar to the long test: the 10 h test of 23025 devices at the same voltage then represents 0.403 lives, and its confidence falls to 44.6 percent.

**Cold oven.** Let life vary with temperature as \(\exp(E_a/k_BT)\), with a rough activation energy \(E_a=0.7\) eV. If the devices are at 396 K instead of 398 K, then

\[
L'=100\exp\left[-\frac{E_a}{k_B}
\left(\frac1{396\ \text{K}}-\frac1{398\ \text{K}}\right)\right]\simeq90,
\]

and the confidence is about 87 percent. The margin left by rounding is smaller than this error. Twenty-four devices still reach 90 percent if \(24L'^{1.5}\ge23024.7\), that is, if \(L'\ge97.3\).

**Early-failing defects.** Suppose that a fraction \(f\) of the devices is defective and fails within the first life, while the others survive the whole test. The test is passed if the sample happens to contain no defective device:

\[
P_0=(1-f)^n .
\]

The test length has disappeared. For \(f=200\) ppm the product violates its requirement twofold. Yet it passes the test of 24 devices with probability 99.5 percent, and the test of 23025 devices with probability 1.0 percent. To exclude \(f\ge100\) ppm at 90 percent confidence, \((1-p)^n\le0.1\) again requires 23025 devices, for any \(L\ge1\). Additional hours replace additional devices for wear-out described by a known slope, but not for defects of this kind.

**Tunnelling current.** Current through the stressed oxide causes a voltage drop in the series resistance, so the oxide receives less than the applied voltage. For an estimate, treat the emitter as a free-electron metal at zero temperature. Let \(W\) be the amount by which an electron's energy of motion along the normal lies below the Fermi level. With barrier height \(\phi\), oxide mass \(m^*\), thickness \(d\) and field \(\mathcal E=V/d\), the decay constant at depth \(x\) is

\[
\kappa(x)=\frac{\sqrt{2m^*(\phi+W-e\mathcal Ex)}}{\hbar}.
\]

In the WKB approximation the transmission is \(D=e^{-G}\) with \(G=2\int_0^d\kappa\,dx\). Substituting \(u=\phi+W-e\mathcal Ex\), so that \(dx=-du/(e\mathcal E)\), gives

\[
G=\frac{2\sqrt{2m^*}}{\hbar e\mathcal E}
\int_{\phi+W-eV}^{\phi+W}u^{1/2}du
=\frac{4\sqrt{2m^*}}{3\hbar e\mathcal E}
\left[(\phi+W)^{3/2}-(\phi+W-eV)^{3/2}\right].
\]

This form requires \(eV<\phi\), so that the barrier extends through the whole oxide. Here \(eV=2.26\) eV and \(\phi=3.1\) eV.

The current density is \(2e\int v_xD\,d^3k/(2\pi)^3\), where 2 counts the spins. Along the normal, \(v_x\,dk_x=d\varepsilon_x/\hbar\), and \(|d\varepsilon_x|=dW\). For given \(W\), the occupied transverse states satisfy \(\hbar^2k_\perp^2/2m\le W\) and fill an area \(2\pi mW/\hbar^2\). Collecting the factors,

\[
J=\frac{2e}{8\pi^3}\int\frac{dW}{\hbar}\,
\frac{2\pi mW}{\hbar^2}\,D(W)
=\frac{em}{2\pi^2\hbar^3}\int W\,D(W)\,dW .
\]

With \(m^*=0.4m\), the exponent at the Fermi level is \(G=26.9\). For an assumed Fermi energy of 2 eV, which is the upper limit of \(W\), the integral gives \(J\simeq7\times10^{-4}\) A/cm². Electrons far below the Fermi level contribute little, because \(G\) grows by about 7 per eV of \(W\).

A gate of 0.01 cm² then carries about 7 µA, which produces 0.7 mV across 100 ohm. The equivalent length becomes

\[
L'=100\left(1-\frac{0.7\ \text{mV}}{2259\ \text{mV}}\right)^{40}\simeq99,
\]

and the calculated confidence stays just above 90 percent. This does not show that the test is long enough, because the current is uncertain by more than a factor of ten. It depends exponentially on rough parameters: an oxide mass of \(0.3m\) multiplies it by about 50, a mass of \(0.5m\) divides it by about 30, and an oxide thinner by 0.1 nm multiplies it by about 2.6. The estimate omits the prefactor of the transmission, which can raise or lower the current (a factor near 3 for a Fermi energy of 2 eV, below 1 for a few tenths of an eV or less), and the effect of transverse motion on the decay constant, which lowers the current when \(m^*<m\) (a factor near 0.4 here). It also neglects the thermal spread of the electrons at 398 K, which raises the current by about a tenth in this model, quantization in the silicon, and the part of the gate voltage that drops there. A current little more than twice as large would already bring \(L'\) below 97.3, and one ten times larger would reduce it to about 88. The voltage drop should therefore be measured and the applied voltage corrected for it.

### The model and real oxides

The slope of 1.5, the exponent of 40 and the barrier parameters are rough typical values for SiO2 a few nanometres thick. The slope tends to be smaller in thinner oxides, which weakens the case for long tests. The gate area and series resistance are round choices and vary widely between products. Real production can break the assumption of a single population, and the defect example shows the consequence: 24 devices give almost no protection against 200 ppm of early failures.

Area matters as well. If breakdown sites occur independently and uniformly over the oxide, a product of area \(A_p\) survives when all its parts survive, so \(S_p=S_t^{A_p/A_t}\) for test devices of area \(A_t\). The exponent \(nL^\beta\) is then replaced by \(nL^\beta A_t/A_p\), and test devices with one tenth of the product's area must be ten times as numerous, before rounding.

For wear-out alone, 24 devices are therefore sufficient if the lives follow a Weibull law with a slope of at least 1.5, the test represents at least 97.3 true lives, and the devices have the product's oxide area. Early-failing defects must share the same 100 ppm limit, and separate evidence is needed that they are rare enough. After a full 100 lives, wear-out is bounded at 95.9 ppm, which leaves about 4 ppm for defects. After only 97.3 lives the bound is practically 100 ppm, and nothing is left for them. Excluding 4 ppm of defects at 90 percent confidence by a test without failures would itself take more than half a million devices, far more than the 23025 that bound wear-out and defects together in the one-life test.

## Calculated quantities

```
Failure limit: 100 ppm; confidence: 90 %
Weibull slope: 1.5; long test: 100 lifetimes
L^beta for long test: 1000.0
-ln(1-C): 2.302585
-ln(1-p): 1.000050003e-04
Unrounded n, 1 lifetime: 23024.70 devices
Required n, 1 lifetime: 23025 devices
Unrounded n, long test: 23.0247 devices
Required n, long test: 24 devices
Limit pass chance, short test: 9.9997 %
Limit pass chance, 23 long: 10.0247 %
Limit pass chance, 24 long: 9.0707 %
Simulated pass, short test: 10.10 %
Simulated pass, 24 long: 9.15 %
Achieved confidence, 24 long: 90.93 %
Upper failure bound at test end: 9.148 %
Bound carried to 1 lifetime: 95.94 ppm
Bound from 24 for 1 lifetime: 9.148 %
Limiting Weibull scale: 464.1 lifetimes
d ln(n)/d beta, long test: -4.6052
Long-test n, slope 0.8: 579 devices
Long-test n, slope 1.0: 231 devices
Long-test n, slope 1.2: 92 devices
Long-test n, slope 1.5: 24 devices
Long-test n, slope 1.8: 6 devices
True fraction for 90 % pass: 4.390 ppm
Oxide: 3.0 nm; temperature: 398 K
Required life: 10 years = 87660 h
Long test: 1000 h; voltage exponent: 40
Acceleration factor: 8766.0
Use voltage: 1.800 V; stress: 2.259 V
Nominal use field: 6.00 MV/cm
Nominal stress field: 7.53 MV/cm
One equivalent lifetime at stress: 10.00 h
Short-test total: 230250 device-hours
Long-test total: 24000 device-hours
Confidence if slope is 1.2: 45.28 %
Lifetimes if exponent is 36: 40.34
Confidence with that exponent: 45.93 %
Oven error: 2.0 K; activation: 0.7 eV
Lifetimes with cold oven: 90.21
Confidence with cold oven: 87.21 %
Early defects: 200 ppm
Defects: pass chance, 24 long: 99.521 %
Defects: pass chance, short test: 1.000 %
Barrier: 3.1 eV; oxide mass: 0.4 m
WKB exponent at Fermi level: 26.892
Tunnelling current density: 7.27e-04 A/cm2
Gate area: 0.01 cm2; series: 100 ohm
Gate current: 7.27 uA
Series voltage drop: 0.727 mV
Lifetimes with series drop: 98.72
Confidence with series drop: 90.50 %
```
